# Quadratic Decay Rate of a Low-Energy Electron in a Metal: verification in Python

```python
"""Decay rate of an electron at energy xi above the Fermi level of a 3D gas.

Result under test (atomic units, T = 0, golden rule, static interaction W):
    rate = C xi^2 as xi -> 0,
    C = integral_0^(2 kF) W(q)^2 dq / (8 pi^3 kF).
kF: Fermi wave number; q, w: momentum and energy transfer;
kappa: Thomas-Fermi screening wave number; W = 4 pi/(q^2 + kappa^2).
The rate is the decay rate of the occupation, the inverse of the lifetime.
Collisions sampled in momentum space provide the independent reference.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit
from scipy.stats import qmc

pi = np.pi
HA = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
TIME_FS = const.physical_constants["atomic unit of time"][0] * 1e15
KB_EV = const.k / const.e

# Round model parameters for a thin charge-draining metal film
density_nm3 = 150.0
excitation_ev = 1.0
temperature_k = 300.0
thickness_nm = 10.0
phonon_coupling = 0.4
phonon_ev = 0.030

density = density_nm3 * BOHR_NM**3
kF = (3 * pi**2 * density) ** (1 / 3)
EF = kF**2 / 2
kappa = np.sqrt(4 * kF / pi)
nodes, weights = np.polynomial.legendre.leggauss(80)


def screened(q):
    return 4 * pi / (q**2 + kappa**2)


def structure_factor(q, w):
    """Pair excitations per volume and energy, both spins."""
    a = w / q - q / 2
    b = w / q + q / 2
    discs = np.maximum(0, kF**2 - a**2) - np.maximum(0, kF**2 - b**2)
    return discs / (4 * pi**2 * q)


def response_real(q, w):
    """Real part of the noninteracting density response."""
    a = (w / q - q / 2) / kF
    b = (w / q + q / 2) / kF
    s = q / kF
    low = (1 - a**2) / (4 * s) * np.log(np.abs((a + 1) / (a - 1)))
    high = (1 - b**2) / (4 * s) * np.log(np.abs((b + 1) / (b - 1)))
    return -kF / pi**2 * (0.5 - low + high)


def static_squared(q, w):
    return screened(q) ** 2


def bare_squared(q, w):
    return (4 * pi / q**2) ** 2


def dynamic_squared(q, w):
    bare = 4 * pi / q**2
    response = response_real(q, w) - 1j * pi * structure_factor(q, w)
    return np.abs(bare / (1 - bare * response)) ** 2


def loss_spectrum(w, interaction_squared):
    """Integral over q of q W^2 S0, split where S0 changes its form."""
    inner = np.sqrt(kF**2 - 2 * w)
    outer = np.sqrt(kF**2 + 2 * w)
    edges = [2 * w / (kF + outer), 2 * w / (kF + inner),
             kF + inner, kF + outer]
    total = 0.0
    for left, right in zip(edges[:-1], edges[1:]):
        span = np.log(right / left)
        q = left * np.exp(span * (nodes + 1) / 2)
        values = q * interaction_squared(q, w) * structure_factor(q, w)
        total += span / 2 * np.sum(weights * q * values)
    return total


def golden_rate(xi, interaction_squared=static_squared):
    """Rate at finite xi; valid here for xi below the Fermi energy."""
    k1 = np.sqrt(kF**2 + 2 * xi)
    transfers = xi * (nodes + 1) / 2
    spectrum = [loss_spectrum(w, interaction_squared) for w in transfers]
    return xi / 2 * np.dot(weights, spectrum) / (2 * pi * k1)


def sampled_collisions(xi, pauli=True):
    """Sample partner and final directions; test final occupations directly."""
    u = qmc.Sobol(d=4, scramble=True, seed=7).random_base2(18).T
    depth = 1.5 * xi if pauli else EF
    k1 = np.sqrt(kF**2 + 2 * xi)
    xi2 = -depth * u[0]
    k2 = np.sqrt(np.maximum(0, kF**2 + 2 * xi2))
    cos2 = 2 * u[1] - 1
    total_x = k2 * np.sqrt(1 - cos2**2)
    total_z = k1 + k2 * cos2
    total = np.hypot(total_x, total_z)
    relative = np.sqrt(k1**2 + k2**2 - 2 * k1 * k2 * cos2) / 2
    if pauli:  # window wider than the allowed region
        half = np.minimum(1, 1.5 * xi / (total * relative))
    else:
        half = np.ones_like(total)
    c = half * (2 * u[2] - 1)
    s = np.sqrt(1 - c**2)
    phi = 2 * pi * u[3]
    ex, ez = total_x / total, total_z / total
    turn = relative * np.array([c * ex + s * np.cos(phi) * ez,
                                s * np.sin(phi),
                                c * ez - s * np.cos(phi) * ex])
    center = np.array([total_x, np.zeros_like(total), total_z]) / 2
    k3, k4 = center + turn, center - turn
    xi3 = (np.sum(k3**2, axis=0) - kF**2) / 2
    xi4 = (np.sum(k4**2, axis=0) - kF**2) / 2
    start = np.array([0, 0, k1])[:, None]
    direct = screened(np.sqrt(np.sum((start - k3) ** 2, axis=0)))
    swapped = screened(np.sqrt(np.sum((start - k4) ** 2, axis=0)))
    measure = (4 * pi / (2 * pi) ** 6 * (4 * pi * k2 * depth)
               * (relative / 2) * (4 * pi * half))
    if pauli:
        measure = measure * ((xi3 > 0) & (xi4 > 0))
    weight = measure * direct**2
    exchange = measure * (direct**2 - direct * swapped / 2)
    transfer = np.sum(weight * (xi - xi3)) / np.sum(weight) / xi
    hole = np.sum(weight * (-xi2)) / np.sum(weight) / xi
    return weight.mean(), exchange.mean(), transfer, hole


# Closed coefficient against quadrature
y = 2 * kF / kappa
coefficient = (np.arctan(y) + y / (1 + y**2)) / (pi * kF * kappa**3)
square_integral = quad(lambda q: screened(q) ** 2, 0, 2 * kF)[0]
assert abs(square_integral / (8 * pi**3 * kF) / coefficient - 1) < 1e-9

# High-density limit, with the integral evaluated at large kF
k_big = 400.0
kap_big = np.sqrt(4 * k_big / pi)
big_integral = quad(lambda q: (4 * pi / (q**2 + kap_big**2)) ** 2,
                    0, 2 * k_big, points=[kap_big, 5 * kap_big],
                    epsabs=0, epsrel=1e-9)[0]
big_limit = pi**1.5 / (16 * k_big**2.5)
assert abs(big_integral / (8 * pi**3 * k_big) / big_limit - 1) < 1e-3

# Sampled collisions: tolerances cover sampling noise and finite xi
low_xi, high_xi = 0.01 * EF, 0.04 * EF
low = sampled_collisions(low_xi)
high = sampled_collisions(high_xi)
exponent = np.log(high[0] / low[0]) / np.log(high_xi / low_xi)
low_ratio = low[0] / (coefficient * low_xi**2)
assert abs(exponent - 2) < 0.04
assert abs(low_ratio - 1) < 0.025
assert abs(low[2] - 2 / 3) < 0.01
assert abs(low[3] - 1 / 3) < 0.01
finite_sample = sampled_collisions(0.1 * EF)[0]
finite_ratio = finite_sample / golden_rate(0.1 * EF)
assert abs(finite_ratio - 1) < 0.015

# Removing only the blocking of final states removes the quadratic law
free_low = sampled_collisions(low_xi, pauli=False)[0]
free_high = sampled_collisions(high_xi, pauli=False)[0]
assert abs(free_high / free_low - 1) < 0.10
assert free_low > 100 * low[0]

# First correction in xi against the finite-energy integral
slope = 1 + 2 / 3 * kF * screened(0.0) ** 2 / square_integral
tiny = 0.001 * EF
measured_slope = ((1 - golden_rate(tiny) / (coefficient * tiny**2))
                  / (tiny / kF**2))
assert abs(measured_slope / slope - 1) < 0.02

# Unscreened interaction: nonintegrable loss spectrum at small transfer
bare_exponent = np.log(loss_spectrum(2e-4, bare_squared)
                       / loss_spectrum(1e-4, bare_squared)) / np.log(2)
assert abs(bare_exponent + 2) < 0.02

# Exchange on the Fermi surface against sampled collisions
def mean_swapped(q):
    return 4 * pi / (kappa * np.sqrt(kappa**2 + 4 * kF**2 - q**2))


q_test = 0.8 * kF
azimuth_mean = quad(lambda angle: screened(
    2 * np.sqrt(kF**2 - q_test**2 / 4) * np.sin(angle / 2)),
    0, 2 * pi)[0] / (2 * pi)
assert abs(azimuth_mean / mean_swapped(q_test) - 1) < 1e-8
cross_integral = quad(lambda q: screened(q) * mean_swapped(q), 0, 2 * kF)[0]
exchange_factor = 1 - cross_integral / (2 * square_integral)
sampled_exchange = low[1] / low[0]
assert abs(sampled_exchange - exchange_factor) < 0.02

# Density response against its dispersion integral
q_test, w_test = 0.7 * kF, 0.25 * kF**2
top = q_test * kF + q_test**2 / 2
principal = quad(lambda w: structure_factor(q_test, w), 0, top,
                 weight="cauchy", wvar=w_test, limit=300)[0]
regular = quad(lambda w: structure_factor(q_test, w) / (w + w_test),
               0, top, limit=300)[0]
assert abs((-principal - regular) / response_real(q_test, w_test) - 1) < 1e-4

# Dynamic screening becomes static in the leading coefficient
static_integral = quad(lambda q: dynamic_squared(q, 0.0),
                       1e-5 * kF, 2 * kF * (1 - 1e-9), limit=200)[0]
static_coefficient = static_integral / (8 * pi**3 * kF)
small = 0.002 * EF
dynamic_small = golden_rate(small, dynamic_squared) / small**2
assert abs(dynamic_small / static_coefficient - 1) < 0.02

# Thermal phase space, energies measured in units of temperature
grid = np.arange(-45, 50.01, 0.1)
x3, x4 = np.meshgrid(grid, grid)
for t in (0.5, 3.0):
    area = np.sum(expit(x3) * expit(x4) * expit(t - x3 - x4)) * 0.1**2
    assert abs(area / ((t**2 + pi**2) / 2 * expit(t)) - 1) < 1e-6

# Worked example
xi = excitation_ev / HA
rate = coefficient * xi**2
rate_ev = rate * HA
lifetime = TIME_FS / rate
speed = np.sqrt(kF**2 + 2 * xi) * BOHR_NM / TIME_FS
finite_rate = golden_rate(xi)
dynamic_rate = golden_rate(xi, dynamic_squared)
thermal_ev = KB_EV * temperature_k
t = excitation_ev / thermal_ev
thermal_factor = (1 + (pi / t) ** 2) * expit(t)
hbar_ev_fs = HA * TIME_FS
occupation = 1 / np.expm1(phonon_ev / thermal_ev)
emission = pi * phonon_coupling * phonon_ev * (occupation + 1)
absorption = pi * phonon_coupling * phonon_ev * occupation
phonon_rate_ev = emission + absorption
phonon_loss = phonon_ev * (emission - absorption) / hbar_ev_fs
electron_loss = 2 / 3 * excitation_ev / lifetime
crossing_ev = np.sqrt(phonon_rate_ev / (coefficient / HA))


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Electron density (input)", density_nm3, "nm^-3")
show("Excitation energy (input)", excitation_ev, "eV")
show("Temperature (input)", temperature_k, "K")
show("Film thickness (input)", thickness_nm, "nm")
show("Phonon coupling (rough input)", phonon_coupling)
show("Phonon energy (rough input)", phonon_ev * 1000, "meV")
show("Fermi wave number", kF / BOHR_NM, "nm^-1")
show("Fermi energy", EF * HA, "eV")
show("Screening length 1/kappa", BOHR_NM / kappa, "nm")
show("Ratio y = 2 kF/kappa", y)
show("Coefficient C", coefficient, "Hartree^-1")
show("Coefficient C", coefficient / HA * 1000, "meV/eV^2")
show("Quadratic-law rate times hbar", rate_ev * 1000, "meV")
show("Quadratic-law rate", 1 / lifetime, "fs^-1")
show("Quadratic-law lifetime", lifetime, "fs")
show("Electron speed", speed, "nm/fs")
show("Free path from quadratic law", speed * lifetime, "nm")
for energy in (0.25, 0.5, 1.0, 2.0):
    e = energy / HA
    quadratic = TIME_FS / (coefficient * e**2)
    finite = TIME_FS / golden_rate(e)
    print(f"Lifetime at {energy:g} eV: quadratic {quadratic:.4g} fs, "
          f"finite-energy {finite:.4g} fs")
show("Sampled exponent, 0.01 to 0.04 EF", exponent)
show("Sampled/quadratic rate at 0.01 EF", low_ratio)
show("Sampled/integrated rate at 0.1 EF", finite_ratio)
show("Sampled mean energy transfer / xi", low[2])
show("Sampled mean hole energy / xi", low[3])
show("Blocked rate ratio, 0.04/0.01 EF", high[0] / low[0])
show("Unblocked rate ratio, 0.04/0.01 EF", free_high / free_low)
show("Unblocked/blocked rate at 0.01 EF", free_low / low[0])
show("Bare-interaction spectrum exponent", bare_exponent)
show("First-correction bracket, formula", slope)
show("First-correction bracket, integral", measured_slope)
show("Finite-energy/quadratic rate at 1 eV", finite_rate / rate)
show("Exchange factor, formula", exchange_factor)
show("Exchange factor, sampled at 0.01 EF", sampled_exchange)
show("Static RPA/Thomas-Fermi coefficient", static_coefficient / coefficient)
show("Dynamic RPA/quadratic rate at 1 eV", dynamic_rate / rate)
show("Dynamic RPA lifetime at 1 eV", TIME_FS / dynamic_rate, "fs")
show("Thermal energy", thermal_ev * 1000, "meV")
show("Thermal phase-space factor", thermal_factor, digits=6)
show("Phonon rate times hbar", phonon_rate_ev * 1000, "meV")
show("Phonon collision time", hbar_ev_fs / phonon_rate_ev, "fs")
show("Energy where quadratic-law and phonon rates match", crossing_ev, "eV")
show("Quadratic-law energy-transfer rate to electrons", electron_loss * 1000, "meV/fs")
show("Net energy loss to phonons", phonon_loss * 1000, "meV/fs")
show("Normal film crossing time", thickness_nm / speed, "fs")
show("Long-wave plasmon energy", np.sqrt(4 * pi * density) * HA, "eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Electron density (input): 150 nm^-3
Excitation energy (input): 1 eV
Temperature (input): 300 K
Film thickness (input): 10 nm
Phonon coupling (rough input): 0.4
Phonon energy (rough input): 30 meV
Fermi wave number: 16.44 nm^-1
Fermi energy: 10.29 eV
Screening length 1/kappa: 0.05028 nm
Ratio y = 2 kF/kappa: 1.653
Coefficient C: 0.4614 Hartree^-1
Coefficient C: 16.96 meV/eV^2
Quadratic-law rate times hbar: 16.96 meV
Quadratic-law rate: 0.02576 fs^-1
Quadratic-law lifetime: 38.82 fs
Electron speed: 1.993 nm/fs
Free path from quadratic law: 77.37 nm
Lifetime at 0.25 eV: quadratic 621.1 fs, finite-energy 634.3 fs
Lifetime at 0.5 eV: quadratic 155.3 fs, finite-energy 161.9 fs
Lifetime at 1 eV: quadratic 38.82 fs, finite-energy 42.2 fs
Lifetime at 2 eV: quadratic 9.704 fs, finite-energy 11.44 fs
Sampled exponent, 0.01 to 0.04 EF: 1.982
Sampled/quadratic rate at 0.01 EF: 0.9904
Sampled/integrated rate at 0.1 EF: 0.9999
Sampled mean energy transfer / xi: 0.6658
Sampled mean hole energy / xi: 0.3326
Blocked rate ratio, 0.04/0.01 EF: 15.6
Unblocked rate ratio, 0.04/0.01 EF: 1.001
Unblocked/blocked rate at 0.01 EF: 1.712e+04
Bare-interaction spectrum exponent: -2
First-correction bracket, formula: 1.75
First-correction bracket, integral: 1.749
Finite-energy/quadratic rate at 1 eV: 0.9199
Exchange factor, formula: 0.5935
Exchange factor, sampled at 0.01 EF: 0.5931
Static RPA/Thomas-Fermi coefficient: 1.061
Dynamic RPA/quadratic rate at 1 eV: 0.9627
Dynamic RPA lifetime at 1 eV: 40.32 fs
Thermal energy: 25.85 meV
Thermal phase-space factor: 1.0066
Phonon rate times hbar: 72.11 meV
Phonon collision time: 9.128 fs
Energy where quadratic-law and phonon rates match: 2.062 eV
Quadratic-law energy-transfer rate to electrons: 17.17 meV/fs
Net energy loss to phonons: 1.718 meV/fs
Normal film crossing time: 5.017 fs
Long-wave plasmon energy: 14.38 eV
ALL CHECKS PASSED
```
